# Redistribution of germanium at a moving oxide interface

## Statement

**Premises and conventions.** A semi-infinite SiGe crystal, dilute in germanium, is oxidised from its flat surface. The coordinate $x$ is fixed to the crystal lattice and points into the crystal, with $x=0$ at the original surface. Concentrations are atoms per volume, and a prime on $x_0$ or $s$ denotes a time derivative.

1. *Oxide growth.* There is no oxide at $t=0$. Afterwards its thickness is $x_0(t)=\sqrt{Bt}$ with constant $B>0$.
2. *Consumption.* An oxide of thickness $x_0$ has consumed a crystal thickness $s=\alpha x_0$ with constant $\alpha>0$. The remaining crystal occupies $x>s(t)$.
3. *Diffusion in the crystal.* The germanium concentration $C(x,t)$ obeys Fick's law with constant diffusivity $D>0$.
4. *Starting profile.* The crystal is uniform, $C=C_B>0$, at $t=0$. The deviation $C-C_B$ vanishes rapidly at great depth together with its derivatives, and $\int_s^\infty |C-C_B|\,dx\to0$ as $t\to0$.
5. *Segregation.* At the interface the concentrations on the two sides keep the constant ratio $m=C_s/C_{\rm ox}>0$, where $C_s(t)=C(s(t),t)$ belongs to the crystal and $C_{\rm ox}$ to the oxide formed at that moment.
6. *Oxide as a frozen store.* Germanium does not diffuse in the oxide and does not leave it.
7. *Diluteness.* $B$, $\alpha$, $D$ and $m$ do not depend on the germanium concentration.

**Result.** With the dimensionless number

$$L=\alpha\sqrt{\frac{B}{4D}},$$

the interface concentration is constant for all $t>0$ and equals

$$\boxed{\;\frac{C_s}{C_B}=\frac{1}{1+\left(\dfrac1m-\alpha\right)\sqrt{\dfrac{\pi B}{4D}}\;e^{L^2}\,\mathrm{erfc}(L)}\;}$$

The profile in the crystal is

$$C(x,t)=C_B+(C_s-C_B)\,\frac{\mathrm{erfc}\!\left(x/2\sqrt{Dt}\right)}{\mathrm{erfc}(L)},\qquad x\ge s(t).$$

**Consequences.**

- Germanium piles up at the interface, $C_s>C_B$, if and only if $m>1/\alpha$. It is depleted if and only if $m<1/\alpha$.
- At fixed $m$ and $\alpha$, $C_s/C_B$ tends to $1$ for $L\to0$ (slow oxidation) and to $m\alpha$ for $L\to\infty$ (fast oxidation). It moves monotonically between these limits.
- For complete rejection by the oxide, $m\to\infty$ at fixed $L$, the ratio stays finite and is at least $2L^2$.

## Proof

### Step 1: the balance at the interface

Choose a fixed depth $\ell>s(t)$ and count the germanium per unit area between the outer oxide surface and $\ell$. By premise 6 this number changes only through the diffusion flux at $\ell$. The flux in the $+x$ direction is $-D\,\partial_xC$, so the number grows at the rate $D\,\partial_xC(\ell,t)$.

The crystal part has a moving lower limit. Leibniz's rule and Fick's second law, $\partial_tC=D\,\partial_x^2C$, give

$$\frac{d}{dt}\int_s^\ell C\,dx=-C_s s'+D\,\partial_xC(\ell,t)-D\,\partial_xC(s,t).$$

The oxide gains a layer of thickness $x_0'\,dt$ in the time $dt$, with concentration $C_s/m$. Its content therefore grows at the rate $C_sx_0'/m$. Equating the sum of both rates to $D\,\partial_xC(\ell,t)$ leaves

$$-C_ss'-D\,\partial_xC(s,t)+\frac{C_s}{m}x_0'=0.$$

With $s'=\alpha x_0'$ this becomes

$$D\,\partial_xC(s,t)=\left(\frac1m-\alpha\right)x_0'\,C_s. \tag{1}$$

The term with $\alpha$ is the germanium released by the consumed crystal. The term with $1/m$ is the germanium taken up by the oxide.

### Step 2: a similarity solution

Try $C(x,t)=F(\eta)$ with $\eta=x/(2\sqrt{Dt})$. Then

$$\partial_tC=-\frac{\eta}{2t}F'(\eta),\qquad D\,\partial_x^2C=\frac{1}{4t}F''(\eta),$$

where primes on $F$ denote derivatives with respect to $\eta$. Fick's second law reduces to $F''+2\eta F'=0$. One integration gives $F'\propto e^{-\eta^2}$. A second integration, with $F\to C_B$ at great depth, gives

$$F(\eta)=C_B+K\,\mathrm{erfc}(\eta),\qquad \mathrm{erfc}(\eta)=\frac{2}{\sqrt\pi}\int_\eta^\infty e^{-z^2}dz .$$

The interface lies at

$$\eta=\frac{s(t)}{2\sqrt{Dt}}=\frac{\alpha\sqrt{Bt}}{2\sqrt{Dt}}=L,$$

which does not depend on time. Hence $C_s=F(L)$ is constant, and $K=(C_s-C_B)/\mathrm{erfc}(L)$. This is the stated profile.

### Step 3: the interface concentration

Differentiating the profile at $x=s$ gives

$$\partial_xC(s,t)=-\frac{C_s-C_B}{\sqrt{\pi Dt}}\,\frac{e^{-L^2}}{\mathrm{erfc}(L)} .$$

The growth law gives $x_0'=\tfrac12\sqrt{B/t}$. Inserted in (1), these two expressions yield

$$\frac{D\,(C_B-C_s)}{\sqrt{\pi Dt}}\,\frac{e^{-L^2}}{\mathrm{erfc}(L)}=\left(\frac1m-\alpha\right)\frac12\sqrt{\frac Bt}\;C_s .$$

The factor $t^{-1/2}$ cancels, so one constant $C_s$ satisfies the balance at all times:

$$C_B-C_s=C_s\left(\frac1m-\alpha\right)\sqrt{\frac{\pi B}{4D}}\,e^{L^2}\mathrm{erfc}(L).$$

Solving for $C_s/C_B$ gives the boxed formula. Step 5 shows that its denominator is positive.

The profile also meets premise 4. Its deviation from $C_B$ is proportional to $\mathrm{erfc}(\eta)$, which decays rapidly, and the substitution $x=2\sqrt{Dt}\,\eta$ shows that the integral of its absolute value is proportional to $\sqrt t$.

### Step 4: there is no other solution

Let $w$ be the difference of two solutions that satisfy the premises and are smooth for $t>0$. It obeys Fick's second law and condition (1), both being linear, and $\int_s^\infty|w|\,dx\to0$ as $t\to0$. For $\varepsilon>0$ define the convex function

$$j(w)=\sqrt{w^2+\varepsilon^2}-\varepsilon ,$$

which tends to $|w|$ as $\varepsilon\to0$. Write $w_s=w(s,t)$ and let $j_w$, $j_{ww}$ be the derivatives of $j$. Leibniz's rule and an integration by parts give

$$\frac{d}{dt}\int_s^\infty j\,dx=-s'j(w_s)-D\,j_w(w_s)\,\partial_xw(s,t)-D\int_s^\infty j_{ww}\,(\partial_xw)^2dx .$$

The last term is not positive, because $j_{ww}>0$. Condition (1) for $w$ turns the rest into

$$s'\left[w_sj_w(w_s)-j(w_s)\right]-\frac{x_0'}{m}\,w_sj_w(w_s).$$

Here $w_sj_w=w_s^2/\sqrt{w_s^2+\varepsilon^2}\ge0$, and

$$w_sj_w-j=\varepsilon-\frac{\varepsilon^2}{\sqrt{w_s^2+\varepsilon^2}}\le\varepsilon .$$

The time derivative is therefore at most $\varepsilon s'$. Integrating from $t_1$ to $t$ and letting $\varepsilon\to0$ shows that $\int_s^\infty|w|\,dx$ at time $t$ does not exceed its value at $t_1$. That value vanishes as $t_1\to0$, so $w=0$. The similarity solution is the solution of the stated problem.

### Step 5: pile-up and the limits

Since $\sqrt{\pi B/(4D)}=\sqrt\pi\,L/\alpha$, the boxed formula can be written as

$$\frac{C_s}{C_B}=\frac{1}{1-\left(1-\dfrac{1}{m\alpha}\right)g(L)},\qquad g(L)=\sqrt\pi\,L\,e^{L^2}\mathrm{erfc}(L). \tag{2}$$

Substituting $z=L+v/(2L)$ in the integral for $\mathrm{erfc}(L)$ gives

$$g(L)=\int_0^\infty e^{-v}\,e^{-v^2/(4L^2)}\,dv .$$

For each $v>0$ the second exponential rises with $L$ from $0$ to $1$. By dominated convergence, with $e^{-v}$ as the bound, $g$ rises strictly from $0$ at $L\to0$ to $1$ at $L\to\infty$. Three conclusions follow.

*Positivity.* The denominator in (2) equals $(1-g)+g/(m\alpha)$, a sum of positive terms.

*Sign of the redistribution.* Because $0<g<1$, the denominator is below $1$ exactly when $m\alpha>1$ and above $1$ exactly when $m\alpha<1$. This is the criterion $m>1/\alpha$ for pile-up.

*Limits.* For $g\to0$ the ratio tends to $1$. For $g\to1$ it tends to $m\alpha$. As $g$ is monotonic in $L$, so is the ratio.

For complete rejection, $m\to\infty$ at fixed $L$, equation (2) becomes $C_s/C_B=1/(1-g)$. The inequality $1-e^{-y}\le y$ gives

$$1-g(L)=\int_0^\infty e^{-v}\left(1-e^{-v^2/(4L^2)}\right)dv\le\frac{1}{4L^2}\int_0^\infty v^2e^{-v}dv=\frac{1}{2L^2},$$

so the ratio is at least $2L^2$. It has no finite fast-oxidation limit.

### Step 6: where the consumed germanium goes

The consumed crystal contained $C_B\,\alpha x_0$ germanium atoms per area, and the oxide holds $C_sx_0/m$. The fraction retained by the oxide is

$$f_{\rm ox}=\frac{1}{m\alpha}\,\frac{C_s}{C_B}. \tag{3}$$

In the fast-oxidation limit at finite $m$ this fraction tends to $1$.

The remainder is the excess in the crystal. Define its effective width $\delta$ by $\int_s^\infty(C-C_B)\,dx=(C_s-C_B)\,\delta$. Integration by parts gives $\int_L^\infty\mathrm{erfc}(\eta)\,d\eta=e^{-L^2}/\sqrt\pi-L\,\mathrm{erfc}(L)$. With $2\sqrt{Dt}=s/L$,

$$\delta=\frac{2\sqrt{Dt}}{\mathrm{erfc}(L)}\int_L^\infty\mathrm{erfc}(\eta)\,d\eta=s\left(\frac{1}{g(L)}-1\right). \tag{4}$$

The width grows as $\sqrt t$, while the height $C_s-C_B$ stays fixed.

## Numerical illustration: germanium pile-up in dilute SiGe

Consider a model SiGe crystal with a uniform germanium concentration $C_B=$ 10²⁰ cm⁻³, oxidised for 10000 s. The model parameters are all assumed: $B=$ 8 × 10⁻¹⁴ cm²/s, $D=$ 3 × 10⁻¹⁵ cm²/s, $\alpha=$ 0.44, $m=$ 100, and a density of 5 × 10²² cm⁻³ lattice sites.

**Criterion.** The threshold is $1/\alpha=$ 2.27. The assumed $m$ exceeds it, so germanium piles up.

**Interface concentration.** The ingredients of the boxed formula are

| Quantity | Value |
|---|---|
| $L$ | 1.14 |
| $\sqrt{\pi B/(4D)}$ | 4.58 |
| $e^{L^2}\mathrm{erfc}(L)$ | 0.393 |
| $1/m-\alpha$ | −0.430 |
| $C_s/C_B$ | 4.42 |

Hence $C_s=$ 4.42 × 10²⁰ cm⁻³. The germanium site fraction rises from 0.200 % in the bulk to 0.883 % at the interface. Complete rejection at the same $L$ would give $C_s/C_B=$ 4.80, and the fast-oxidation limit for the assumed $m$ is $m\alpha=$ 44.0.

**Geometry and balance.** The oxide is 283 nm thick and has consumed 124 nm of crystal. By (4) the pile-up has an effective width of 32.8 nm. By (3) the oxide retains 10.0 % of the consumed germanium, and the other 90.0 % forms the pile-up. At a later time in this model the layer is wider, but its interface concentration is still 4.42 × 10²⁰ cm⁻³.